\section*{How water stored in lanthanum oxide spoils ternary-film composition control}

\section{The decision: may binary growth rates set the cycle ratio?}

A recipe for a lanthanum aluminium oxide film needs a ratio of lanthanum to aluminium cycles. The simplest calculation takes the metal uptake per cycle of each binary process and chooses the ratio that gives the wanted composition. This is sound if each metal pulse deposits a fixed, self-limited amount. It can fail if the growing film stores water as hydroxide and releases it while a metal precursor is present.

We take the binary uptakes to be the self-limited ones, measured with purges long enough to dry the film. A lanthanum oxide growth rate measured with short purges could already contain an excess from stored water, and the shifts calculated below would then not apply to a recipe based on it.

Suppose that a supercycle has $n_A$ aluminium and $n_B$ lanthanum cycles, with self-limited uptakes $g_A$ and $g_B$ in metal atoms per area. If the pulses deposit extra amounts $e_A$ and $e_B$, the metal ratio is
\begin{equation}
R=\frac{n_A(g_A+e_A)}{n_B(g_B+e_B)}
 =\frac{n_Ag_A}{n_Bg_B}\,
 \frac{1+e_A/g_A}{1+e_B/g_B}.
\label{eq:ratio}
\end{equation}
Extra uptake therefore does not by itself change the composition. The ratio keeps its nominal value when $e_A/g_A=e_B/g_B$, and shifts otherwise. We need the size of the excess, and then its weight relative to each metal's normal uptake.

\section{First contribution: the self-limited surface amount}

Let a precursor $\mathrm{ML}_z$ bring $z$ ligands per metal atom. A ligand leaves the surface by taking a proton and forming the volatile molecule LH. For trimethylaluminium, $z=3$ and LH is methane. Assume that the preceding water pulse has removed all old ligands.

Let $M$ be the metal uptake in one pulse, $l$ the ligand coverage at its end, and $N$ the number of LH molecules formed, all per area. Each ligand that arrived has either stayed or left:
\begin{equation}
zM=l+N.
\label{eq:ligands}
\end{equation}
Each LH molecule consumes one proton. If $h$ reactive surface protons are present at the start and practically all are consumed, then $N=h$ in the absence of further water. Hence
\begin{equation}
g=\frac{h+l}{z}.
\label{eq:g}
\end{equation}
Here $l$ is the largest ligand coverage that the surface can hold. Self-limitation thus rests on two finite inventories: protons and places for ligands. More precursor does not help once both are used up.

The example takes $z=3$ for both precursors. With $h=7.0$ and $l=5.0~\mathrm{nm^{-2}}$ for aluminium, and $h=3.0$ and $l=1.5~\mathrm{nm^{-2}}$ for lanthanum,
\begin{equation}
g_A=\frac{7.0+5.0}{3}=4.0~\mathrm{nm^{-2}},\qquad
g_B=\frac{3.0+1.5}{3}=1.5~\mathrm{nm^{-2}} .
\end{equation}
Three aluminium and eight lanthanum cycles each supply 12 metal atoms per $\mathrm{nm^2}$. The nominal aluminium fraction of the metals is 0.500.

\section{Second contribution: protons from released water}

Now let an amount $W$ of water per area leave the film during the metal pulse, and let a fraction $\eta$ of it react with the metal chemistry. The rest is swept away. Each captured molecule first converts a ligand site to hydroxyl,
\begin{equation}
\mathrm{M{-}L+H_2O\longrightarrow M{-}OH+LH},
\end{equation}
and the new hydroxyl then supplies a second proton, either to an arriving precursor or to another ligand. If practically no reactive protons remain at the end, $N=h+2\eta W$. Equation~\eqref{eq:ligands} becomes
\begin{equation}
M=\frac{h+l+2\eta W}{z}=g+e,\qquad
e=\frac{2\eta W}{z}.
\label{eq:extra}
\end{equation}
The final ligand coverage has the same saturated value as before, so it cancels from the excess. During a slow release the coverages stay nearly constant, and the uptake continues at the rate $2\eta J/z$, where $J$ is the water flux out of the film.

The balance requires the surface reactions to keep up with the release. A separate kinetic calculation followed precursor attachment to hydroxyl, condensation of hydroxyl with ligands, hydrolysis of ligands, and dissociative attachment to free oxide sites. Its rate constants were chosen large and the hydrolysis rate was set equal to the water flux, so it checks the balance for fast reactions; it does not show that a real surface is that fast. Without released water, the aluminium uptake after 8~s was $4.000~\mathrm{nm^{-2}}$, so the pulse had saturated. With the release calculated below and $\eta=1$, the uptakes after 2~s were 4.438 and $1.938~\mathrm{nm^{-2}}$ for aluminium and lanthanum. Equation~\eqref{eq:extra} gives 4.439 and 1.939.

\section{Third contribution: storage and delay}

\subsection{What hydroxide does to diffusion}

Full conversion of the oxide follows
\begin{equation}
\mathrm{La_2O_3+3H_2O\longrightarrow 2La(OH)_3}.
\end{equation}
We treat partial conversion, with a density $u$ of mobile water and a density $w$ of water bound as hydroxide:
\begin{equation}
\partial_t u=D\,\partial_x^2u-k_fu+k_bw,\qquad
\partial_t w=k_fu-k_bw .
\label{eq:two}
\end{equation}
Only mobile water diffuses. If exchange is fast, $w=Ku$ with $K=k_f/k_b$, and the total density is $c=(1+K)u$. Adding the two equations removes the exchange terms:
\begin{equation}
\partial_t c=D\,\partial_x^2u=D_{\rm eff}\,\partial_x^2c,\qquad
D_{\rm eff}=\frac{D}{1+K}.
\end{equation}
If the mobile density at the surface during the water pulse is $u_s$, the total density there is $C=(1+K)u_s$. Binding therefore raises the capacity and slows the drying by the same factor.

\subsection{Release during the metal pulse}

The film occupies $0<x<d$, with a sealed base at $x=0$. The outer surface has $c=C$ during the water pulse and $c=0$ at other times. The cycle consists of water for $t_w$, purge for $t_p$, metal for $t_m$ and a final purge; its period is $T$.

For a dry outer surface, the modes $\cos(k_nx)$ have zero slope at the base and vanish at $x=d$ when
\begin{equation}
k_n=\frac{q_n}{d},\quad q_n=\left(n+\tfrac12\right)\pi,\quad
\lambda_n=D_{\rm eff}k_n^2,\quad n=0,1,2,\ldots
\end{equation}
To find how much water each mode holds, expand a uniform density $C$ in these functions. The coefficient is
\begin{equation}
a_n=\frac2d\int_0^d C\cos(k_nx)\,dx=\frac{2C(-1)^n}{q_n}.
\end{equation}
Integrating the mode over the film gives a further factor $(-1)^nd/q_n$. Its inventory is thus
\begin{equation}
I_n=Cd\,\beta_n,\qquad \beta_n=\frac{2}{q_n^2}.
\end{equation}

Let $S_n$ be the inventory of mode $n$ at the end of the water pulse. Before the next water pulse it has fallen to $S_ne^{-\lambda_n(T-t_w)}$. During that pulse its distance from $I_n$ shrinks by $e^{-\lambda_nt_w}$. Periodicity requires
\begin{equation}
S_n=I_n+\left[S_ne^{-\lambda_n(T-t_w)}-I_n\right]e^{-\lambda_nt_w}.
\end{equation}
Collecting the terms in $S_n$ gives
\begin{equation}
S_n=I_n\frac{1-e^{-\lambda_nt_w}}{1-e^{-\lambda_nT}}.
\end{equation}
A fraction $e^{-\lambda_nt_p}$ survives the purge, and a fraction $1-e^{-\lambda_nt_m}$ of that leaves during the metal pulse. Therefore
\begin{equation}
W=Cd\sum_{n=0}^{\infty}\beta_n
\frac{(1-e^{-\lambda_nt_w})e^{-\lambda_nt_p}(1-e^{-\lambda_nt_m})}
{1-e^{-\lambda_nT}}.
\label{eq:W}
\end{equation}

\subsection{Numbers for a 5 nm film}

Take $t_w=t_m=2$~s, both purges 5~s, $C=6.0~\mathrm{nm^{-3}}$ and $D_{\rm eff}=1.0~\mathrm{nm^2/s}$. The slowest mode has $\lambda_0=0.0987~\mathrm{s^{-1}}$ and $\beta_0=0.811$. With $T=14$~s, its contribution is
\begin{equation}
W_0=30\times0.8106\times
\frac{0.1791\times0.6105\times0.1791}{0.7489}
=0.636~\mathrm{nm^{-2}}.
\end{equation}
The other modes bring the sum to $W=0.658~\mathrm{nm^{-2}}$. Direct integration of Eq.~\eqref{eq:two} on a grid, with $K=50$ and $k_b=1000~\mathrm{s^{-1}}$, gives the same value to the digits shown.

The film holds 11.0 water molecules per $\mathrm{nm^2}$ after the water pulse and 3.58 when the metal pulse begins. The purge has removed about two thirds of the water, yet enough remains to matter. For $\eta=1$,
\begin{equation}
e=\frac{2\times0.658}{3}=0.439~\mathrm{nm^{-2}}.
\end{equation}
Had all the water present at the start of the metal pulse been released and captured, the excess would have been $2.39~\mathrm{nm^{-2}}$. That is an upper bound for this pulse.

\subsection{Capacity weighed against delay}

The two effects of binding can be separated at fixed $D=51~\mathrm{nm^2/s}$ and fixed $u_s$. Without binding, Eq.~\eqref{eq:W} gives $W=5.6\times10^{-12}~\mathrm{nm^{-2}}$: the film dries during the purge. Since $W$ is proportional to $C$ at fixed diffusivity, raising the capacity alone by $1+K=51$ gives about $3\times10^{-10}~\mathrm{nm^{-2}}$. Slowing the diffusion alone gives $0.658/51=0.013~\mathrm{nm^{-2}}$. Both together give 0.658. Delay carries the water past the purge, and capacity makes the surviving amount large. With weaker binding, $K=5$, the release is $0.029~\mathrm{nm^{-2}}$.

\subsection{When exchange is not fast enough}

For a mode decaying as $e^{-\lambda t}$, the second part of Eq.~\eqref{eq:two} gives $w=k_fu/(k_b-\lambda)$. Inserting this in the sum of the two equations gives
\begin{equation}
\lambda\left(1+\frac{k_f}{k_b-\lambda}\right)=Dk_n^2.
\end{equation}
For $\lambda\ll k_b$, the fraction is approximately $K(1+\lambda/k_b)$. To first order in $1/k_b$,
\begin{equation}
\lambda\simeq\lambda_n\left[1-\frac{K\lambda_n}{(1+K)k_b}\right].
\end{equation}
The rate stands in the exponent of the purge factor $e^{-\lambda t_p}$, so the relative change of that factor is the relative change of the rate multiplied by $\lambda_nt_p$, with opposite sign. For the slowest mode at $K=5$, $\lambda_0t_p=4.2$. At $K=5$, the release with finite exchange exceeds the fast-exchange value by 2.4\% for $k_b=100~\mathrm{s^{-1}}$ and by 0.24\% for $k_b=1000~\mathrm{s^{-1}}$ (the grid gives 0.25\%, which includes a small discretization error).

\section{Weighing the two metals}

Both precursors have $z=3$, both pulses have the same timing, and we take the same $\eta$. The absolute excess $e$ is therefore common to both. The relative excess is not:
\begin{equation}
\frac{e}{g_A}=\frac{0.439}{4.0}=11\%,\qquad
\frac{e}{g_B}=\frac{0.439}{1.5}=29\%.
\end{equation}
Adding the excess to one metal at a time shows how the contributions oppose each other. If it were added to aluminium alone, the aluminium fraction would rise to
\begin{equation}
\frac{3\times4.439}{3\times4.439+12}=0.526 .
\end{equation}
If it were added to lanthanum alone, the fraction would fall to
\begin{equation}
\frac{12}{12+8\times1.939}=0.436 .
\end{equation}
With both present,
\begin{equation}
x_A=\frac{3\times4.439}{3\times4.439+8\times1.939}=0.462.
\end{equation}
The film becomes lanthanum-rich although every aluminium pulse also deposits too much aluminium. The metal with the smaller self-limited uptake gains relatively more.

For a common excess much larger than both $g_A$ and $g_B$, Eq.~\eqref{eq:ratio} tends to $R=n_A/n_B$. The aluminium fraction then tends to $3/11=0.273$. In this limit the composition follows the cycle count and no longer reflects the surface capacities.

\section{Dependence on pulse time and thickness}

Let the metal pulse have the same length in every cycle, whichever metal it supplies. With the other times held fixed and the cycle allowed to become periodic again, aluminium pulses of 1, 2, 4 and 8~s deposit 4.24, 4.44, 4.75 and $5.14~\mathrm{nm^{-2}}$. The absence of a plateau over this range is the signature of stored water in this model. It does not identify the cause uniquely, since precursor decomposition can also add metal with time.

Thickness matters because $\lambda_0$ varies as $d^{-2}$. At 1~nm the film dries in the purge and the aluminium fraction is 0.500. It is 0.485 at 2~nm, 0.462 at 5~nm, and 0.463 at both 10 and 20~nm, with a shallow minimum of 0.459 near 4~nm. These are fractions in the material being added when the film has the stated thickness. The average over a film grown to 5~nm is closer to nominal, about 0.48. One supercycle adds roughly 1~nm, so the values for the thinnest films are only indicative.

The plateau follows from the periodic diffusion equation. The base is sealed, so there is no net flux over a cycle at any depth, and the cycle-averaged density is uniform. Let $y$ be the depth below the outer surface. An oscillating part proportional to $e^{i\omega t-\kappa y}$ satisfies $i\omega=D_{\rm eff}\kappa^2$, hence
\begin{equation}
\kappa=(1+i)\sqrt{\frac{\omega}{2D_{\rm eff}}}.
\end{equation}
For the fundamental frequency $\omega=2\pi/T$, the amplitude decays over $\sqrt{D_{\rm eff}T/\pi}=2.1$~nm. Higher harmonics decay faster. Water much deeper than this hardly takes part in the exchange within one cycle.

Changing the cycle ratio can compensate the excess at a chosen thickness. Seven aluminium and sixteen lanthanum cycles give, at 5~nm,
\begin{equation}
\frac{7\times4.439}{7\times4.439+16\times1.939}=0.500 .
\end{equation}
At 1~nm, where the excess is negligible, the same ratio gives $28/(28+24)=0.538$. One fixed ratio therefore leaves a composition gradient near the base, and a film grown to 5~nm with this ratio averages about 0.51 to 0.52.

\section{Which purge helps}

Equation~\eqref{eq:W} separates the two purges. Lengthening the purge after water reduces the slowest contribution through $e^{-\lambda_0t_p}$. Lengthening the purge after metal acts on that contribution through its denominator alone. In the example this can raise the denominator from 0.749 to at most 1, so $W_0$ cannot fall below $0.476~\mathrm{nm^{-2}}$ by that route.

To keep the aluminium fraction within 0.005 of nominal at 5~nm, the common excess must satisfy
\begin{equation}
\frac{12+3e}{24+11e}=0.495.
\end{equation}
Multiplying out gives $12+3e=11.88+5.445e$, hence $e=0.049$ and $W=0.074~\mathrm{nm^{-2}}$. With the other times fixed, this requires $t_p=24.3$~s. The cycle lengthens from 14 to about 33~s. This purge time applies to the stated thickness, diffusivity and capacity; at 10 to 20~nm the same target needs about 34~s.

\section{Weighing what the model leaves out}

Each of the following estimates changes one feature of the 5~nm example, with the original cycle times and ratio.

\begin{itemize}
\item \textbf{Finite hydroxide capacity.} Full conversion of pure lanthanum oxide corresponds to 36 water molecules per $\mathrm{nm^3}$. The total water density at the surface during the water pulse is 17\% of this. Limiting the hydroxide places, while keeping the surface hydroxide density fixed, raises $W$ from 0.658 to $0.771~\mathrm{nm^{-2}}$ and gives $x_A=0.457$. A mixed film has fewer lanthanum atoms; with the 27.5 places per $\mathrm{nm^3}$ that correspond to the lanthanum density of $\mathrm{LaAlO_3}$, $W=0.81~\mathrm{nm^{-2}}$ and $x_A=0.455$.
\item \textbf{Slow hydroxide decomposition.} Setting $k_b=1~\mathrm{s^{-1}}$ at fixed $K$ gives $W=0.712~\mathrm{nm^{-2}}$ and $x_A=0.459$.
\item \textbf{A surface barrier.} A 0.1~nm layer with permeability one hundred times lower, present throughout the cycle, reduces $W$ to $0.150~\mathrm{nm^{-2}}$ and gives $x_A=0.490$. At this thickness the slower uptake and release outweigh the water held back during the purge. In a film thinner than about 2~nm, which otherwise dries in the purge, the same barrier instead raises the release, to about $0.15~\mathrm{nm^{-2}}$ at 1~nm.
\item \textbf{Temperature.} A rise of 10~K, acting on $D_{\rm eff}$ alone with an activation energy of 0.8~eV, gives $W=0.833~\mathrm{nm^{-2}}$ and $x_A=0.454$. Faster diffusion removes more water in the purges, but it also speeds both the loading and the escape during the metal pulse. Here these two gains together outweigh the loss in the purges; either one alone would not. A change of capacity with temperature is not included.
\item \textbf{Incomplete capture.} For $\eta=0.5$, $x_A=0.479$.
\end{itemize}

Of these, the surface barrier changes the result most. The precursor supply sets a further condition: at 0.01~Torr and a precursor mass of 600~u, about $6\times10^3$ molecules strike each $\mathrm{nm^2}$ per second, while the initial water flux is $0.37~\mathrm{nm^{-2}\,s^{-1}}$. Consuming this water needs a precursor uptake of $0.25~\mathrm{nm^{-2}\,s^{-1}}$, or about $4\times10^{-5}$ per impact. This comes on top of the self-limited amount, which for aluminium needs at least $4.0/(2\times6.3\times10^3)\approx3\times10^{-4}$ per impact in a 2~s pulse. The full excess of Eq.~\eqref{eq:extra} appears only if the sticking probability is well above this value; near it, the excess is smaller. Film growth averages about 0.1~nm per cycle, small compared with the diffusion length $\sqrt{D_{\rm eff}T}=3.7$~nm, which supports using a fixed thickness within one cycle.

The temperature of 523~K, the uptakes per cycle and the pulse times are rough typical values for thermal growth of these oxides from water. Lanthanum oxide is known to take up water and form hydroxide, but the capacity, diffusivity and exchange rates used here are chosen parameters, not measured film properties. Real multilayers break the assumption of a uniform medium: aluminium-rich layers may store less water and impede its passage. For the 5~nm film, the barrier estimate suggests that impeded passage could reduce the composition error from 0.038 to about 0.010; below about 2~nm the effect has the opposite sign. A sharp hydroxide phase boundary, swelling, crystallization and precursor penetration are not sized. The example therefore establishes a mechanism and its scaling, while a prediction for a reactor needs measured water uptake and drying curves. The numerical output gives the remaining digits.

\section*{Computed values}
\begin{verbatim}
Temperature: 523 K; film: 5.0 nm
Water / purge: 2.0 / 5.0 s
Metal / final purge: 2.0 / 5.0 s
Water capacity C: 6.0 nm^-3
Effective diffusivity: 1.00 nm^2/s
Mobile diffusivity: 51.0 nm^2/s
Binding ratio K: 50 (no unit)
Exchange rate kb: 1000 s^-1
Al protons / ligands: 7.0 / 5.0 nm^-2
La protons / ligands: 3.0 / 1.5 nm^-2
La / Al cycles: 8 / 3
Slowest drying rate: 0.0987 s^-1
Stored after water: 11.032 H2O/nm^2
Stored at metal start: 3.578 H2O/nm^2
Released, modes: 0.6581 H2O/nm^2
Released, grid: 0.6581 H2O/nm^2
Extra metal per pulse: 0.4387 nm^-2
Largest possible extra: 2.385 nm^-2
Al self-limited / total: 4.000 / 4.439 nm^-2
La self-limited / total: 1.500 / 1.939 nm^-2
Relative excess Al / La: 11.0 / 29.2 %
Simulated Al / La uptake: 4.438 / 1.938 nm^-2
Al metal fraction nominal: 0.5000
Al metal fraction with storage: 0.4620
Al fraction, surface simulation: 0.4620
Al fraction, huge-excess limit: 0.2727
Al uptake, 1 s pulse: 4.241 nm^-2
Al uptake, 2 s pulse: 4.439 nm^-2
Al uptake, 4 s pulse: 4.746 nm^-2
Al uptake, 8 s pulse: 5.142 nm^-2
Al uptake, 8 s, no storage: 4.000 nm^-2
d=1 nm: W=0.0000 nm^-2, Al frac=0.5000
d=2 nm: W=0.2237 nm^-2, Al frac=0.4855
d=5 nm: W=0.6581 nm^-2, Al frac=0.4620
d=10 nm: W=0.6276 nm^-2, Al frac=0.4634
d=20 nm: W=0.6273 nm^-2, Al frac=0.4634
Released at K=5: 0.0285 H2O/nm^2
Released at K=0: 5.6e-12 H2O/nm^2
K=5 law error, kb=100/1000 s^-1: 2.41 / 0.25 %
Purge for 0.005 Al-fraction error: 24.3 s
Full hydroxide capacity: 36.0 H2O/nm^3
Surface / mean filling: 16.7 / 6.1 %
finite sites: W=0.7710 nm^-2, Al frac=0.4567
kb=1 s^-1: W=0.7119 nm^-2, Al frac=0.4594
surface barrier: W=0.1500 nm^-2, Al frac=0.4900
10 K hotter: W=0.8330 nm^-2, Al frac=0.4539
Barrier: 0.1 nm, permeability lower by 100x
Activation energy: 0.8 eV; D factor: 1.395
Al fraction at half capture: 0.4792
Growth per cycle (rough): 0.091 nm
Diffusion length per cycle: 3.74 nm
Precursor: 0.01 Torr, 600 u
Precursor impingement: 6.27e+03 nm^-2 s^-1
Water flux at metal start: 0.374 nm^-2 s^-1
\end{verbatim}
